# Coverage and precursor utilisation in a fluidised particle bed

An aluminium precursor flows through a fluidised bed of LiCoO₂ powder in the first half-cycle of an Al₂O₃ coating. Two questions matter: how far the surface is covered after a given dose, and how much precursor leaves unused.

## Premises

- Particles are well mixed, so the coverage $\theta(t)$ is the same at every height. Initially $\theta=0$.
- Gas moves in plug flow at constant volumetric flow $Q$, measured at bed conditions. The precursor enters at constant number density $n_0$.
- Each molecule occupies one site irreversibly. There are $s_0$ sites per area on a total powder area $A$.
- The gas at a surface has the density $n$ of the gas at that height. The uptake per area is $k(1-\theta)n$ with $k=\beta\bar v/4$, where $\beta$ is the reaction probability on an empty site and $\bar v=\sqrt{8k_BT/\pi m}$ is the mean thermal speed.

## Step 1: count the groups

The balances contain $kA$, $s_0A$, $n_0$, $Q$, $t$ and the gas volume $V_g$ in the bed. These six quantities involve three independent dimensions: volume, time and number of molecules.

**Predict:** how many dimensionless groups remain?

Three:

$$\mathrm{Da}=\frac{kA}{Q},\qquad \tau=\frac{n_0Qt}{s_0A},\qquad \delta=\frac{n_0V_g}{s_0A}.$$

Here $\tau$ is the number of molecules fed divided by the total number of sites. With $c=n/n_0$ and $x$ the fractional height, the gas balance is

$$\delta\,\frac{\partial c}{\partial\tau}+\frac{\partial c}{\partial x}=-\mathrm{Da}(1-\theta)c .$$

Take $\delta\to0$ at fixed $\mathrm{Da}$. Then $c=e^{-\mathrm{Da}(1-\theta)x}$, and the fraction of the feed that escapes is $f=e^{-\mathrm{Da}(1-\theta)}$. What does not escape occupies sites:

$$\frac{d\theta}{d\tau}=1-e^{-\mathrm{Da}(1-\theta)} .$$

## Step 2: solve

Let $y=\mathrm{Da}(1-\theta)$. Then $dy/d\tau=-\mathrm{Da}(1-e^{-y})$, which integrates to $\ln(e^y-1)=\ln(e^{\mathrm{Da}}-1)-\mathrm{Da}\,\tau$. Hence

$$\theta=1-\frac{1}{\mathrm{Da}}\ln\!\left[1+(e^{\mathrm{Da}}-1)e^{-\mathrm{Da}\,\tau}\right],\qquad f=\frac{1}{1+(e^{\mathrm{Da}}-1)e^{-\mathrm{Da}\,\tau}} .$$

The instantaneous utilisation is $1-f$; the cumulative utilisation is $U=\theta/\tau$.

On this solution, the dropped storage term divided by the convective term has magnitude $\delta\,\mathrm{Da}\,x(1-e^{-y})/y$. Since $1-e^{-y}\le y$ and $x\le1$, this ratio is at most $\delta\,\mathrm{Da}$.

## Step 3: small and large dose

**Predict:** what sets the initial slope of $\theta(\tau)$?

The empty bed captures the fraction $1-e^{-\mathrm{Da}}$. Differentiating the rate equation once more gives, for $\tau\to0$ at fixed $\mathrm{Da}$,

$$\theta\simeq(1-e^{-\mathrm{Da}})\tau-\tfrac12\mathrm{Da}\,e^{-\mathrm{Da}}(1-e^{-\mathrm{Da}})\tau^2 .$$

For $\tau\to\infty$, set $w=(e^{\mathrm{Da}}-1)e^{-\mathrm{Da}\,\tau}$ and expand the logarithm:

$$1-\theta\simeq\frac{w}{\mathrm{Da}}\left(1-\frac w2\right).$$

The initial line meets $\theta=1$ at $\tau_c=1/(1-e^{-\mathrm{Da}})$. This crossover tends to $1/\mathrm{Da}$ for small $\mathrm{Da}$ and to 1 for large $\mathrm{Da}$.

## Step 4: small Da

Hold $s=\mathrm{Da}\,\tau=kn_0t/s_0$ fixed. Expanding in $\mathrm{Da}$ gives

$$\theta\simeq1-e^{-s}-\frac{\mathrm{Da}}2e^{-s}(1-e^{-s}).$$

**Predict:** does the leading term depend on the amount of powder?

It does not, because $A$ cancels in $s$. The correction is negative: the gas is depleted on its way up.

## Step 5: large Da

Factor $e^{\mathrm{Da}(1-\tau)}$ out of the logarithm:

$$\theta=\tau-\frac1{\mathrm{Da}}\ln\!\left[1+e^{-\mathrm{Da}(1-\tau)}-e^{-\mathrm{Da}}\right].$$

As $\mathrm{Da}\to\infty$ there are three cases:

- fixed $0<\tau<1$: $\theta\simeq\tau-e^{-\mathrm{Da}(1-\tau)}/\mathrm{Da}$, so $U\to1$;
- $\tau=1$: $\theta\simeq1-\ln2/\mathrm{Da}$;
- fixed $\tau>1$: $\theta\simeq1-e^{-\mathrm{Da}(\tau-1)}/\mathrm{Da}$, so $U\to1/\tau$.

**Predict:** how does the width of the breakthrough scale?

The escaping fraction is a logistic curve in $\tau$. It reaches one half at $\tau_{1/2}=1+\ln(1-e^{-\mathrm{Da}})/\mathrm{Da}$ and rises from 1/10 to 9/10 over

$$\Delta\tau=\frac{2\ln9}{\mathrm{Da}},\qquad \mathrm{Da}\ge\ln10 .$$

The condition ensures that the escape starts at or below 1/10. As $\mathrm{Da}\to\infty$, the breakthrough becomes a step at $\tau=1$.

## Step 6: the dose for a target coverage

Let the target be $\theta=1-\varepsilon$. Inverting the solution gives

$$\tau_\varepsilon=\frac1{\mathrm{Da}}\ln\frac{e^{\mathrm{Da}}-1}{e^{\mathrm{Da}\,\varepsilon}-1}.$$

**Predict:** is $\mathrm{Da}\gg1$ enough to keep the escaping fraction $f$ small until the target is reached?

For $\varepsilon\ll1$ there are two crossovers, at $\mathrm{Da}=1$ and at $\mathrm{Da}\,\varepsilon=1$:

| Regime | $\tau_\varepsilon$ with leading corrections |
|---|---|
| $\mathrm{Da}\ll1$ | $\ln(1/\varepsilon)/\mathrm{Da}+(1-\varepsilon)/2$ |
| $1\ll\mathrm{Da}\ll1/\varepsilon$ | $1+\ln[1/(\mathrm{Da}\,\varepsilon)]/\mathrm{Da}-\varepsilon/2$ |
| $\mathrm{Da}\gg1/\varepsilon$ | $1-\varepsilon+e^{-\mathrm{Da}\,\varepsilon}/\mathrm{Da}$ |

In the middle regime the last empty sites are filled after breakthrough, so the finish costs precursor. The fraction escaping at the moment the target is reached, $f=e^{-\mathrm{Da}\,\varepsilon}$, is small only if $\mathrm{Da}\,\varepsilon\gg1$.

## Step 7: numbers for a model powder

The following values are assumed for a model of the LiCoO₂ bed: powder mass 100 g, specific area 0.5 m²/g, site density 4 nm⁻², reaction probability 10⁻⁵, precursor mass 72 amu, flow 2000 cm³/s and bed gas volume 100 cm³. The conditions are 450 K and a precursor partial pressure of 10 Pa at the inlet. The ideal gas law gives $n_0=p_0/k_BT$.

Then $\bar v$ = 364 m/s, $A$ = 50.0 m² and $\mathrm{Da}$ = 22.7. Feeding one molecule per site takes $t_1=s_0A/(n_0Q)$ = 62.1 s. The storage bound $\delta\,\mathrm{Da}$ is 0.0183.

The breakthrough has a width $\Delta\tau$ = 0.193, or 12.0 s. At $\tau=1$ the coverage is 0.970.

Now take $\varepsilon$ = 0.01. The lost fraction of the feed is $1-U=1-(1-\varepsilon)/\tau_\varepsilon$:

| $\mathrm{Da}$ | $\tau_\varepsilon$ | Lost fraction |
|---|---|---|
| 0.1 | 46.6 | 0.979 |
| 1 | 5.14 | 0.807 |
| 22.7 (model bed) | 1.06 | 0.0661 |
| 500 | 0.990 | 1.37 × 10⁻⁵ |

The model bed lies between the two crossovers. With everything else fixed, $\mathrm{Da}$ is proportional to powder mass, so the crossovers fall at 4.40 g and 440 g.

**Predict:** if $Q$ is doubled at fixed $n_0$, does the time to reach the target halve?

Both $\mathrm{Da}$ and $t_1$ halve, but $\tau_\varepsilon$ rises from 1.06 to 1.19. The time falls from 65.9 s to 36.8 s, which is more than half the original, and the lost fraction rises to 0.165. In this model bed, doubling $Q$ at fixed $n_0$ saves time at the cost of precursor.